# Quantum capacitance of silicon (001) and (111) electron channels

## Problem

An unstrained silicon body of thickness $L=3.0$ nm carries $n=1.0\times10^{13}$ electrons per cm². A gate lies on its front side, and the electric field vanishes at its back wall. The gate dielectric is 0.5 nm of SiO₂ (relative permittivity 3.9) under 2.0 nm of hafnia (roughly 20). Silicon has relative permittivity 11.7.

The conduction band has six equivalent valleys, one along each direction $\pm x,\pm y,\pm z$ of the cubic crystal. Each is an ellipsoid with longitudinal mass $m_l=0.916\,m_0$ and transverse mass $m_t=0.190\,m_0$, where $m_0$ is the free-electron mass. Treat the valleys as parabolic and uncoupled, with spin degeneracy two, and the body surfaces as hard walls.

Compare a body whose surface is (111) with one whose surface is (001), keeping thickness, density and dielectric the same.

1. What is the ratio of their quantum capacitances when the electrons are degenerate and occupy only the lowest subband energy?
2. Does the ratio survive at 300 K?
3. How much of it appears in the gate capacitance?

## A tempting solution, which is wrong

On (001), confinement places the two valleys with the heavy mass along the surface normal lowest. On (111), all six valleys make the same angle with the normal, so all six are lowest. The valleys are equivalent, so each supplies the same two-dimensional density of states, $m_t/(\pi\hbar^2)$. The quantum capacitance is $C_Q=e^2D$, with $D$ the total density of states per energy and area. The ratio is therefore $6/2=3$.

For (001), $C_Q=25.4$ µF/cm², so (111) has 76.3 µF/cm². Since $D$ does not depend on temperature, these values also hold at 300 K. Placing each $C_Q$ in series with the dielectric capacitance of 3.88 µF/cm² gives gate capacitances of 3.37 and 3.69 µF/cm², a gain of about 10 %.

## Where it fails

The valley counts are right, but three later steps are not.

- Equivalent valleys have the same three-dimensional ellipsoid. The two-dimensional density of states depends also on how the surface cuts that ellipsoid, and the two surfaces cut it differently.
- A constant $D$ does not make $C_Q$ constant. The formula $C_Q=e^2D$ requires the states at the subband edge to be almost full, and a larger $D$ makes this harder to achieve at fixed density.
- The electrons are spread through the body. The potential drop across that spread adds another series term.

## Right solution: the degenerate ratio

### Quantization mass

Let the unit vector $\mathbf a$ point along a valley's long axis. Its inverse-mass tensor is

$$W=\frac{1}{m_t}\,I+\left(\frac1{m_l}-\frac1{m_t}\right)\mathbf a\mathbf a^{T},$$

because this gives $1/m_l$ along $\mathbf a$ and $1/m_t$ across it. From here on, let $z$ be the surface normal, with unit vector $\boldsymbol\nu$. The mass that controls confinement is $m_z=1/W_{zz}$:

$$\frac1{m_z}=\boldsymbol\nu^TW\boldsymbol\nu=\frac1{m_t}+\left(\frac1{m_l}-\frac1{m_t}\right)(\mathbf a\cdot\boldsymbol\nu)^2 .$$

On (001), $(\mathbf a\cdot\boldsymbol\nu)^2=1$ for two valleys, so $m_z=m_l$. It is zero for the other four, so $m_z=m_t$. In a flat hard-wall well the lowest level is $\hbar^2\pi^2/(2m_zL^2)$, and the heavy pair lies lower.

On (111), $(\mathbf a\cdot\boldsymbol\nu)^2=1/3$ for all six valleys. Hence

$$\frac1{m_z}=\frac1{3m_l}+\frac2{3m_t},\qquad m_z=0.258\,m_0 .$$

The valley degeneracies of the lowest subband are thus $g_v=2$ and $g_v=6$.

### In-plane motion

On (111) the ellipsoids are tilted, so motion along $z$ is mixed with motion in the plane. Let $\mathbf k$ be the in-plane wavevector measured from the valley centre, $W_\parallel$ the in-plane $2\times2$ block of $W$, and $\mathbf w$ the vector $(W_{xz},W_{yz})$. With confining potential energy $U(z)$,

$$H=\tfrac12W_{zz}p_z^2+\hbar(\mathbf w\cdot\mathbf k)p_z+\tfrac12\hbar^2\mathbf k^TW_\parallel\mathbf k+U(z).$$

Completing the square in $p_z$ gives

$$H=\tfrac12W_{zz}(p_z+\hbar\kappa)^2+\tfrac12\hbar^2\mathbf k^TS\mathbf k+U(z),$$

$$\kappa=\frac{\mathbf w\cdot\mathbf k}{W_{zz}},\qquad S=W_\parallel-\frac{\mathbf w\mathbf w^T}{W_{zz}} .$$

The subtraction in $S$ cancels the extra term $\tfrac12W_{zz}\hbar^2\kappa^2$ produced by the square.

Now write $\psi=e^{-i\kappa z}\varphi$. Since $p_z=-i\hbar\,d/dz$,

$$(p_z+\hbar\kappa)e^{-i\kappa z}\varphi=e^{-i\kappa z}p_z\varphi .$$

The shift has gone. The phase factor has modulus one, so $\varphi$ vanishes at the walls whenever $\psi$ does. The subband energy is therefore $E_0+\tfrac12\hbar^2\mathbf k^TS\mathbf k$, and the charge profile $|\psi|^2=|\varphi|^2$ does not depend on $\mathbf k$.

### Density-of-states mass

The states with energy at most $\varepsilon$ above $E_0$ fill an ellipse in $\mathbf k$. Its semi-axes are $\sqrt{2\varepsilon/(\hbar^2s_i)}$, where $s_1,s_2$ are the eigenvalues of $S$. Its area is

$$A_k=\frac{2\pi\varepsilon}{\hbar^2\sqrt{\det S}}=\frac{2\pi m_d\,\varepsilon}{\hbar^2},\qquad m_d=\frac1{\sqrt{\det S}} .$$

To find $\det S$, subtract from each in-plane row of $W$ the $z$ row multiplied by $w_i/W_{zz}$. This leaves the determinant unchanged. It clears the in-plane entries of the last column and turns the in-plane block into $S$. Thus $\det W=W_{zz}\det S$. The eigenvalues of $W$ are $1/m_l,1/m_t,1/m_t$, so

$$\det S=\frac{m_z}{m_lm_t^2},\qquad m_d=\sqrt{\frac{m_lm_t^2}{m_z}} .$$

For fixed valley masses, a lighter quantization mass comes with a heavier density-of-states mass. On (001), $m_z=m_l$ gives $m_d=m_t$. On (111),

$$m_d^2=m_lm_t^2\left(\frac1{3m_l}+\frac2{3m_t}\right)=\frac{m_t(m_t+2m_l)}3 .$$

Numerically, $m_d=\sqrt{0.190\times2.022/3}\,m_0=0.358\,m_0$. The tempting solution used $0.190\,m_0$ here.

### Capacitance

There are $2/(2\pi)^2$ states per unit area of $\mathbf k$-space and of surface, including spin. Multiplying by $A_k$ and $g_v$, then differentiating with respect to $\varepsilon$, gives

$$D=\frac{g_vm_d}{\pi\hbar^2}.$$

At zero temperature $n=D(E_F-E_0)$, where $E_F$ is the Fermi energy. The charge magnitude is $en$ and the corresponding potential is $(E_F-E_0)/e$, so

$$C_Q=\frac{d(en)}{d[(E_F-E_0)/e]}=e^2D .$$

The ratio follows:

$$\frac{C_Q(111)}{C_Q(001)}=\frac62\sqrt{\frac{m_t+2m_l}{3m_t}}=3\times1.883=5.65 .$$

The six valleys supply a factor of 3. The shape and orientation of the ellipsoids supply the other 1.88.

With $m_0/(\pi\hbar^2)=4.177\times10^{14}$ eV⁻¹cm⁻², the densities of states are

- (001): $2\times0.190\times4.177\times10^{14}=1.587\times10^{14}$ eV⁻¹cm⁻²;
- (111): $6\times0.3579\times4.177\times10^{14}=8.97\times10^{14}$ eV⁻¹cm⁻².

One state per eV corresponds to a capacitance of $e/(1\ \mathrm V)$. Multiplication by $1.602\times10^{-19}$ C therefore gives 25.4 and 143.7 µF/cm².

The zero-temperature Fermi energies $n/D$ are 63.0 meV on (001) and 11.2 meV on (111). Each must be smaller than the gap to the next subband. The self-consistent calculation described below gives gaps of 133 and 475 meV at 4.2 K, so the condition holds.

The limit $m_l\to m_t$ shows why this condition matters. The square root tends to 1, and the formula appears to leave a ratio of 3. But the splitting between the two (001) valley groups also vanishes, so all six valleys fill there too. The true ratio is then 1.

## Right solution: 300 K

Let $\mu=E_F-E_0$. With one subband energy occupied,

$$n=D\int_0^\infty\frac{d\varepsilon}{1+e^{(\varepsilon-\mu)/kT}}=DkT\ln\left(1+e^{\mu/kT}\right),$$

because $-kT\ln(1+e^{(\mu-\varepsilon)/kT})$ is an antiderivative of the integrand. Differentiation gives

$$C_Q=e^2\frac{dn}{d\mu}=\frac{e^2D}{1+e^{-\mu/kT}} .$$

To express this through density, use $e^{\mu/kT}=e^x-1$ with $x=n/(DkT)$. Then

$$C_Q=e^2D\,\frac{e^x-1}{e^x}=e^2D\left(1-e^{-x}\right).$$

At equal $\mu$ and $T$, the thermal factors of the two orientations cancel and the ratio remains 5.65. At equal density they differ, because $x$ contains $D$.

At 300 K, $DkT$ is $4.10\times10^{12}$ cm⁻² for (001) and $2.32\times10^{13}$ cm⁻² for (111). Therefore

- (001): $x=2.44$ and $C_Q=25.43\times0.913=23.2$ µF/cm²;
- (111): $x=0.431$ and $C_Q=143.7\times0.350=50.3$ µF/cm².

With only the lowest subband energy occupied, the ratio has fallen to 2.17. Higher (001) subbands lower it further, to about 2.0, as shown below. At 77 K the same formula gives 4.60, and at 4.2 K it gives 5.65.

For $x\ll1$, $1-e^{-x}\simeq x$ and $C_Q\simeq e^2n/(kT)$. The density of states drops out, and the equal-density ratio tends to 1. At the other end, reaching 95 % of $e^2D$ requires $x=-\ln0.05=3.00$. At 300 K the one-subband formula puts this at $1.23\times10^{13}$ cm⁻² on (001), but at $6.9\times10^{13}$ cm⁻² on (111). The second density is out of reach for this gate: it would need about 32 MV/cm in the SiO₂, far above breakdown.

## Right solution: the gate capacitance

### The missing series term

Let $N(z)$ be the number of electrons per area between the front wall, $z=0$, and depth $z$. With no other charge in the body and zero field at the back, Gauss's law gives

$$\frac{dU}{dz}=\frac{e^2}{\varepsilon_{\rm Si}}[n-N(z)],\qquad U(0)=0 .$$

First suppose that the density keeps a rigid shape. To first order, the electrostatic potential raises the subband by

$$\langle U\rangle=\frac1n\int_0^LU\frac{dN}{dz}\,dz
=\frac1n\int_0^L(n-N)\frac{dU}{dz}\,dz .$$

This is an integration by parts. Its boundary term, $-(n-N)U/n$, vanishes at the front because $U=0$ and at the back because $N=n$. Substituting the field gives

$$\langle U\rangle=\frac{e^2nJ}{\varepsilon_{\rm Si}},\qquad J=\int_0^L\left(1-\frac{N}{n}\right)^2dz .$$

The Fermi energy above the front band edge is $\mu+\langle U\rangle$ plus the fixed confinement energy. Its derivative with respect to $n$, divided by $e^2$, is $1/C_Q+J/\varepsilon_{\rm Si}$. The dielectric drop $en/C_{\rm ox}$ adds the last term:

$$\frac1{C_G}=\frac1{C_{\rm ox}}+\frac{J}{\varepsilon_{\rm Si}}+\frac1{C_Q}.$$

For the flat-well density, proportional to $\sin^2(\pi z/L)$, put $u=z/L$. Then $N/n=u-\sin(2\pi u)/(2\pi)$ and

$$\frac JL=\int_0^1\left[1-u+\frac{\sin2\pi u}{2\pi}\right]^2du=\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}.$$

The three terms come from $(1-u)^2$, the cross product and the squared sine. The cross product uses $\int_0^1(1-u)\sin(2\pi u)\,du=1/(2\pi)$. Thus $J=0.3967L=1.19$ nm, and $\varepsilon_{\rm Si}/J=8.71$ µF/cm².

The dielectric is equivalent to $0.5+2.0\times3.9/20=0.89$ nm of SiO₂, so $C_{\rm ox}=3.88$ µF/cm². With the degenerate $C_Q$, and inverse capacitances in cm²/µF,

- (001): $C_G=1/(0.2577+0.1149+0.0393)=2.43$ µF/cm²;
- (111): $C_G=1/(0.2577+0.1149+0.0070)=2.64$ µF/cm².

A factor of 5.65 in $C_Q$ has become a gain of 8.5 % in $C_G$.

### Letting the charge move

The field at the front of the silicon is 1.55 MV/cm, strong enough to make the rigid shape doubtful. The Schrödinger and Poisson equations were therefore solved together by finite differences. The calculation included both valley groups on (001), four subbands per group and Fermi occupation. The channel capacitance $C_{\rm ch}$, which replaces the last two series terms, came from the change in $E_F$ when $n$ was varied by ±2 %.

At 4.2 K, $C_{\rm ch}$ is 8.32 µF/cm² on (001) and 9.16 µF/cm² on (111). The gate capacitances are 2.65 and 2.73 µF/cm², a gain of 3 %.

Subtracting $1/C_Q$ from $1/C_{\rm ch}$ shows what changed. The remaining electrostatic term is 0.081 cm²/µF on (001) and 0.102 on (111), against 0.115 for the rigid profile. This offsets about two thirds of the (111) advantage in $1/C_Q$.

Perturbation theory gives the direction of this effect. The field mixes a higher level into the lowest one with an amplitude inversely proportional to their separation. In a flat well that separation scales as $1/m_z$. The heavier (001) electrons are therefore pushed towards the gate more easily.

At 300 K the gate capacitances are 2.638 and 2.633 µF/cm². Their 0.2 % difference is too small to rank the orientations with this model. The near tie belongs to this density: in the same model (111) leads by 2.4 % at $1\times10^{12}$ cm⁻² and trails by 1.8 % at $2\times10^{13}$ cm⁻². On (001), 96.3 % of the electrons remain in the lowest subband, where they give $C_Q=23.0$ µF/cm². The other 3.7 %, or $n'=3.7\times10^{11}$ cm⁻², are nondegenerate and add $e^2n'/(kT)=2.3$ µF/cm². The total is 25.3 µF/cm², about 9 % above the one-subband estimate, and the equal-density $C_Q$ ratio becomes 2.0 instead of 2.17.

## How the model compares with a device

The dielectric is representative of a scaled high-k stack, while a 3 nm body is thin for a production silicon-on-insulator transistor. Within the one-subband model, going from the degenerate limit to room temperature lowers the equal-density $C_Q$ ratio from 5.65 to 2.17. Three effects outside the model have the following scales.

- **Nonparabolicity.** Take $E(1+\alpha E)=\gamma$, where $\gamma$ is the parabolic energy and $\alpha$ is roughly 0.5 eV⁻¹. The density of states grows by $d\gamma/dE=1+2\alpha E=\sqrt{1+4\alpha\gamma}$. At the flat-well subband edges this is 1.045 on (001) and 1.15 on (111). These factors ignore the anisotropy of the real bands and the filling up to the Fermi energy, and even their ordering is not reliable. Consider a two-band $\mathbf k\cdot\mathbf p$ model that couples the two conduction bands meeting at the X point, with coupling mass $1/M\approx1/m_t-1/m_0$. In the same flat well and at the same density it gives about 1.16 on (001) and 1.01 on (111). The degenerate ratio then falls from 5.65 to about 4.9, and the 300 K ratio from about 2.0 to 1.75.
- **Miscut.** Tilting the (111) surface by 1° towards $[11\bar2]$ spreads the six flat-well levels over 4.3 meV. This is below the 11.2 meV Fermi energy, so at low temperature all six valleys stay occupied at the stated density. At a few $10^{12}$ cm⁻² some could empty.
- **Scattering.** For a rough mobility $\mu_e=200$ cm²/Vs, the lifetime $\tau=m_c\mu_e/e$ gives a broadening $\hbar/(2\tau)$. The conductivity mass $m_c$ is $0.190\,m_0$ on (001). On (111) it follows from averaging the inverse in-plane masses, $1/m_t$ and $3/(m_t+2m_l)$. The broadenings are 15 and 10 meV. The latter is close to the (111) Fermi energy, so the sharp subband edge assumed for $e^2D$ is questionable at this density and mobility, even when cold.

The fields are 4.6 MV/cm in the SiO₂ and 0.9 MV/cm in the hafnia. Gate leakage, interface traps, wave penetration into the dielectric, and exchange and correlation are left out. Two of these are not small against the computed gain. Replacing the hard walls by a 3.15 eV barrier with an oxide mass of 0.4 to 0.5 $m_0$, with the valley tilt neglected at the interface, raises the 4.2 K gain from 3 % to about 6 %. The two 300 K values then stay within 0.1 % of each other. Hartree–Fock exchange at fixed charge profile adds about −0.009 cm²/µF on (001) and −0.006 cm²/µF on (111). The latter cancels about 80 % of $1/C_Q$ on (111), and with hard walls the 4.2 K gain falls to about 2 %. The 5.65 is therefore a ratio of ideal densities of states, and a measured gate capacitance would not show it directly.
